# Mean switching time and unswitched tail for Lorentzian logarithmic switching times: a numerical check

```python
"""
Result under test: if z = ln(tau/t1) has the Lorentzian density
    f(z) = (w/pi) / (z^2 + w^2),
the mean of the switching time tau is infinite, and the unswitched fraction
    U(t) = integral of exp(-(t/tau)^n) f(z) dz
falls as w / (pi L), with L = ln(t/t1), for every KAI exponent n.
t1: median switching time; w: half-width in natural-log units.
Merz law: tau = tau0 exp(Ea/E), with local field E spread as a Lorentzian
of centre E0 and half-width Delta. Fields in MV/cm, times in s.
"""
import numpy as np
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import gamma
from scipy.constants import epsilon_0

OPTIONS = dict(epsabs=1e-14, epsrel=1e-11, limit=400)


def integrate(function, low, high):
    return quad(function, low, high, **OPTIONS)[0]


def lorentzian(x, width):
    return width / np.pi / (x * x + width * width)


def unswitched(L, width, n):
    """Direct average of the KAI survival factor over ln(tau/t1)."""
    def integrand(z):
        return np.exp(-np.exp(n * (L - z))) * lorentzian(z, width)
    # below L-5 the survival factor is smaller than exp(-exp(5))
    return (integrate(integrand, L - 5, L + 20)
            + integrate(integrand, L + 20, np.inf))


def tail_series(L, width, n):
    g = np.euler_gamma
    second = np.pi**2 / (6 * n**2) + g**2 / n**2 - width**2 / 3
    return width / (np.pi * L) * (1 - g / (n * L) + second / L**2)


def scaled_partial_mean(cut, width):
    """exp(-cut) times the integral of exp(z) f(z) up to z = cut."""
    def integrand(s):
        return np.exp(-s) * lorentzian(cut - s, width)
    return integrate(integrand, 0, cut) + integrate(integrand, cut, cut + 60)


def partial_mean_series(cut, width):
    return width / (np.pi * cut**2) * (1 + 2 / cut + (6 - width**2) / cut**2)


# Model parameters: round values, rough range of hafnium-zirconium oxide films
thickness_nm = 10.0
E0, Delta, Ea = 1.5, 0.10, 20.0
tau0 = 1e-12
n_kai = 2.0
Pr = 20.0                 # remanent polarization, uC/cm2
leakage = 1e-7            # leakage current density, A/cm2
breakdown = 4.0           # rough breakdown field, MV/cm
permittivity = 30.0       # film and interface layer
interface_nm = 0.1
T_room, T_hot = 300.0, 358.0

t1 = tau0 * np.exp(Ea / E0)
w = Ea * Delta / E0**2


def merz_unswitched(log_time, n):
    """Full Merz law; log_time = ln(t/tau0). Fields E <= 0 never switch."""
    def integrand(E):
        exponent = min(n * (log_time - Ea / E), 50.0)
        return np.exp(-np.exp(exponent)) * lorentzian(E - E0, Delta)
    middle, top = Ea / (log_time + 20), Ea / (log_time - 5)
    never = integrate(lambda E: lorentzian(E - E0, Delta), -np.inf, 0)
    return never + integrate(integrand, 0, middle) + integrate(integrand, middle, top)


# Test: tail series against direct quadrature, with the order of its error
for n in (1.0, 2.0, 3.0):
    errors = [abs(unswitched(L, w, n) / tail_series(L, w, n) - 1) for L in (40., 80.)]
    assert errors[0] < 2e-4
    if n == n_kai:
        error_ratio = errors[0] / errors[1]
        assert 6 < error_ratio < 10      # third order predicts about 8

# Test: growth of the partial mean with the cut-off
errors = [abs(scaled_partial_mean(c, w) / partial_mean_series(c, w) - 1)
          for c in (40., 80.)]
assert errors[0] < 1e-3 and 6 < errors[0] / errors[1] < 10

# Test: one-sided mean of ln(tau/t1) grows without bound
for cut in (10., 100., 1000.):
    direct = (integrate(lambda z: z * lorentzian(z, w), 0, 5)
              + integrate(lambda z: z * lorentzian(z, w), 5, cut))
    assert abs(direct - w / (2 * np.pi) * np.log(1 + cut**2 / w**2)) < 1e-8

# Test: KAI mean for one region, then a log-normal film of equal half-width
kai_mean = integrate(lambda x: np.exp(-x**n_kai), 0, np.inf)
assert abs(kai_mean - gamma(1 + 1 / n_kai)) < 1e-9
sigma = w / np.sqrt(2 * np.log(2))
z_grid = np.linspace(-8 * sigma, 8 * sigma, 601)
L_grid = np.linspace(-25, 15, 1201)
normal = np.exp(-z_grid**2 / (2 * sigma**2)) / (sigma * np.sqrt(2 * np.pi))
survival = np.exp(-np.exp(n_kai * (L_grid[:, None] - z_grid[None, :])))
U_normal = survival @ normal * (z_grid[1] - z_grid[0])
film_mean = np.sum(np.exp(L_grid) * U_normal) * (L_grid[1] - L_grid[0])
assert abs(film_mean / (gamma(1 + 1 / n_kai) * np.exp(sigma**2 / 2)) - 1) < 1e-6

# Test: slowest of N regions by random sampling (standard error about 1 %)
N = 100
rng = np.random.default_rng(7)
sampled_slowest = np.median((w * rng.standard_cauchy((20000, N))).max(axis=1))
slowest_L = w * N / (np.pi * np.log(2))
assert abs(sampled_slowest / slowest_L - 1) < 0.05

# Test: linearised width, plateau and inverse-log tail of the full Merz law
half_spread = (Ea / (E0 - Delta) - Ea / (E0 + Delta)) / 2
assert abs(half_spread / w - 1) < 0.01
plateau = np.arctan(Delta / E0) / np.pi
for log_time, tolerance in ((1000., 0.02), (4000., 0.005)):
    excess = merz_unswitched(log_time, n_kai) - plateau
    assert abs(excess * log_time / (lorentzian(E0, Delta) * Ea) - 1) < tolerance


def bounded_mean(bound):
    """Mean tau and largest tau when |E - E0| <= bound, full Merz law."""
    low, high = E0 - bound, E0 + bound
    longest = tau0 * np.exp(Ea / low)
    norm = integrate(lambda E: lorentzian(E - E0, Delta), low, high)
    scaled = integrate(lambda E: np.exp(Ea / E - Ea / low)
                       * lorentzian(E - E0, Delta), low, high)
    edge = longest * lorentzian(bound, Delta) * low**2 / (Ea * norm)
    return longest * scaled / norm, longest, edge


# Test: for a wide bound the slowest regions alone give the mean
mean_wide, longest_wide, edge_wide = bounded_mean(1.0)
assert abs(mean_wide / edge_wide - 1) < 0.15

print(f"film thickness {thickness_nm:.0f} nm, voltage {E0 * thickness_nm * 0.1:.2f} V")
print(f"E0 {E0} MV/cm, Delta {Delta} MV/cm, Ea {Ea} MV/cm")
print(f"tau0 {tau0:.1e} s, KAI exponent n {n_kai:.0f}, Pr {Pr} uC/cm2")
print(f"median switching time t1 = {t1:.3e} s")
print(f"half-width w = {w:.4f} (natural log) = {w / np.log(10):.4f} decades")
print(f"half-spread of ln tau from full Merz law = {half_spread:.4f}")
print("t (s) | L | U direct | w/(pi L) | series | U full Merz")
for t in (1e-6, 1e-5, 1e-3, 1.0, 1e3):
    L = np.log(t / t1)
    row = f"{t:.0e} | {L:.3f} | {unswitched(L, w, n_kai):.5f}"
    if L > 5:
        row += f" | {w / (np.pi * L):.5f} | {tail_series(L, w, n_kai):.5f}"
    else:
        row += " | - | -"
    print(row + f" | {merz_unswitched(np.log(t / tau0), n_kai):.5f}")
print(f"series error ratio, L = 40 to L = 80: {error_ratio:.2f}")
print(f"single-tau KAI unswitched fraction at 10 t1: {np.exp(-10**n_kai):.2e}")
for fraction in (0.10, 0.04, 0.02, 0.01):
    L = brentq(lambda x: unswitched(x, w, n_kai) - fraction, -4, 200)
    print(f"time to reach U = {fraction:.2f}: {t1 * np.exp(L):.3e} s (L = {L:.3f})")
for t_cut in (1e-3, 1.0, 1e3, 1e6):
    part = t_cut * scaled_partial_mean(np.log(t_cut / t1), w)
    print(f"part of mean tau from tau < {t_cut:.0e} s: {part:.3e} s")
print(f"KAI factor Gamma(1+1/n) = {kai_mean:.4f}")
print(f"log-normal, equal half-width: sigma = {sigma:.4f}")
print(f"log-normal mean tau = {t1 * np.exp(sigma**2 / 2):.3e} s")
print(f"log-normal mean region switching time = {t1 * film_mean:.3e} s")
print(f"slowest of {N} regions: median L, law {slowest_L:.2f}")
print(f"slowest of {N} regions: median L, sampled {sampled_slowest:.2f}")
print(f"slowest of {N} regions: median tau, law {t1 * np.exp(slowest_L):.2e} s")
print(f"never-switching plateau, full Merz law: {plateau:.5f}")
below = np.arctan(w / np.log(t1 / tau0)) / np.pi
print(f"Lorentzian weight at tau < tau0: {below:.5f}")
for bound in (0.5, 1.0):
    mean, longest, edge = bounded_mean(bound)
    print(f"|E-E0| <= {bound} MV/cm: mean {mean:.3e} s, longest {longest:.3e} s")
print(f"edge estimate of mean for bound 1.0 MV/cm: {edge_wide:.3e} s")

# Effects left out of the model, for the same capacitor
field_loss = (2 * Pr * 1e-2 * interface_nm
              / (epsilon_0 * permittivity * thickness_nm) / 1e8)
print(f"interface {interface_nm} nm, permittivity {permittivity:.0f}:"
      f" film-field swing from -Pr to +Pr {field_loss:.4f} MV/cm")
for label, field, activation in (
        ("field lowered by whole swing (overstates the loss)", E0 - field_loss, Ea),
        (f"{T_hot:.0f} K, fixed barrier", E0, Ea * T_room / T_hot)):
    t1_new = tau0 * np.exp(activation / field)
    w_new = activation * Delta / field**2
    U_new = unswitched(np.log(1.0 / t1_new), w_new, n_kai)
    print(f"{label}: t1 {t1_new:.3e} s, w {w_new:.4f}, U(1 s) {U_new:.5f}")


def charge_balance(log_t):
    remaining = 2 * Pr * unswitched(log_t - np.log(t1), w, n_kai)
    return np.exp(log_t) * leakage * 1e6 - remaining


t_leak = np.exp(brentq(charge_balance, np.log(1e-3), np.log(1e4)))
U_one_second = unswitched(np.log(1.0 / t1), w, n_kai)
print(f"unswitched charge 2 Pr U at 1 s: {2 * Pr * U_one_second:.4f} uC/cm2")
print(f"leakage {leakage:.0e} A/cm2: charge in 1 s {leakage * 1e6:.3f} uC/cm2")
print(f"leakage charge equals unswitched charge at {t_leak:.2f} s")
print(f"applied field / rough breakdown field ({breakdown} MV/cm): {E0 / breakdown:.3f}")
print("tests ok")
```

Running it gives:

```
film thickness 10 nm, voltage 1.50 V
E0 1.5 MV/cm, Delta 0.1 MV/cm, Ea 20.0 MV/cm
tau0 1.0e-12 s, KAI exponent n 2, Pr 20.0 uC/cm2
median switching time t1 = 6.174e-07 s
half-width w = 0.8889 (natural log) = 0.3860 decades
half-spread of ln tau from full Merz law = 0.8929
t (s) | L | U direct | w/(pi L) | series | U full Merz
1e-06 | 0.482 | 0.30828 | - | - | 0.31604
1e-05 | 2.785 | 0.09272 | - | - | 0.11178
1e-03 | 7.390 | 0.03692 | 0.03829 | 0.03695 | 0.05767
1e+00 | 14.298 | 0.01941 | 0.01979 | 0.01941 | 0.04044
1e+03 | 21.205 | 0.01317 | 0.01334 | 0.01317 | 0.03426
series error ratio, L = 40 to L = 80: 7.86
single-tau KAI unswitched fraction at 10 t1: 3.72e-44
time to reach U = 0.10: 8.006e-06 s (L = 2.562)
time to reach U = 0.04: 5.547e-04 s (L = 6.801)
time to reach U = 0.02: 6.504e-01 s (L = 13.868)
time to reach U = 0.01: 9.024e+05 s (L = 28.010)
part of mean tau from tau < 1e-03 s: 8.072e-06 s
part of mean tau from tau < 1e+00 s: 1.630e-03 s
part of mean tau from tau < 1e+03 s: 6.977e-01 s
part of mean tau from tau < 1e+06 s: 3.862e+02 s
KAI factor Gamma(1+1/n) = 0.8862
log-normal, equal half-width: sigma = 0.7550
log-normal mean tau = 8.210e-07 s
log-normal mean region switching time = 7.276e-07 s
slowest of 100 regions: median L, law 40.82
slowest of 100 regions: median L, sampled 41.80
slowest of 100 regions: median tau, law 3.30e+11 s
never-switching plateau, full Merz law: 0.02119
Lorentzian weight at tau < tau0: 0.02119
|E-E0| <= 0.5 MV/cm: mean 5.779e-06 s, longest 4.852e-04 s
|E-E0| <= 1.0 MV/cm: mean 1.074e+02 s, longest 2.354e+05 s
edge estimate of mean for bound 1.0 MV/cm: 9.901e+01 s
interface 0.1 nm, permittivity 30: film-field swing from -Pr to +Pr 0.1506 MV/cm
field lowered by whole swing (overstates the loss): t1 2.734e-06 s, w 1.0984, U(1 s) 0.02669
358 K, fixed barrier: t1 7.120e-08 s, w 0.7449, U(1 s) 0.01417
unswitched charge 2 Pr U at 1 s: 0.7764 uC/cm2
leakage 1e-07 A/cm2: charge in 1 s 0.100 uC/cm2
leakage charge equals unswitched charge at 6.86 s
applied field / rough breakdown field (4.0 MV/cm): 0.375
tests ok
```
